# The critical point of a Landau energy with a cubic term: verification in Python

```python
# Result under test: F(P) = a P^2/2 + c P^3/3 + b P^4/4 - E P with b > 0 has one
# critical point, a = c^2/(3b), E = -c^3/(27 b^2), P = -c/(3b), which ends a
# line of first-order transitions.
# P polarization, E field, a, c, b Landau coefficients,
# r = a - c^2/(3b) distance from the critical value of a.
import numpy as np
import sympy as sp
from scipy.constants import epsilon_0, k as k_B
from scipy.integrate import quad
from scipy.optimize import brentq, fsolve


def energy(P, a, c, b, E):
    return a*P**2/2 + c*P**3/3 + b*P**4/4 - E*P


def stationary(a, c, b, E):
    return np.roots([b, c, a, -E])


def equilibrium(a, c, b, E):
    # The real part of a complex root can never lie below the global minimum.
    P = np.real(stationary(a, c, b, E))
    return P[np.argmin(energy(P, a, c, b, E))]


def coexistence(a, c, b):
    """Field at which two separate minima have equal energy, and the minima."""
    turning = np.sort(np.real(np.roots([3*b, 2*c, a])))
    E_high, E_low = a*turning + c*turning**2 + b*turning**3
    margin = 1e-6*(E_high - E_low)

    def outer(E):
        P = np.sort(np.real(stationary(a, c, b, E)))
        return P[0], P[2]

    def difference(E):
        low, high = outer(E)
        return energy(high, a, c, b, E) - energy(low, a, c, b, E)

    E = brentq(difference, E_low + margin, E_high - margin)
    return E, *outer(E)


# Symbolic tests: uniqueness of the critical point and the shifted energy.
a, c, E, P, p = sp.symbols('a c E P p', real=True)
b = sp.symbols('b', positive=True)
F = energy(P, a, c, b, E)
solutions = sp.solve([sp.diff(F, P, n) for n in (1, 2, 3)], [a, E, P], dict=True)
assert len(solutions) == 1
assert sp.simplify(solutions[0][a] - c**2/(3*b)) == 0
assert sp.simplify(solutions[0][E] + c**3/(27*b**2)) == 0
assert sp.simplify(solutions[0][P] + c/(3*b)) == 0
shifted = sp.Poly(sp.expand(F.subs(P, p - c/(3*b))), p)
h_formula = E + a*c/(3*b) - 2*c**3/(27*b**2)
assert sp.simplify(shifted.coeff_monomial(p**3)) == 0
assert sp.simplify(shifted.coeff_monomial(p**2) - (a - c**2/(3*b))/2) == 0
assert sp.simplify(shifted.coeff_monomial(p) + h_formula) == 0

# Numerical tests in dimensionless variables, for both signs of the cubic term.
for c, b in ((1.3, 0.7), (-0.8, 0.7)):
    a_c, E_c, P_c = c**2/(3*b), -c**3/(27*b**2), -c/(3*b)
    a_values = np.array([-0.5, -0.3, -0.1])
    data = np.array([coexistence(x, c, b) for x in a_values])
    jump2 = (data[:, 2] - data[:, 1])**2
    slope = (jump2[1] - jump2[0])/(a_values[1] - a_values[0])
    a_end = a_values[0] - jump2[0]/slope
    E_slope = (data[1, 0] - data[0, 0])/(a_values[1] - a_values[0])
    E_end = data[0, 0] + E_slope*(a_end - a_values[0])
    assert abs(jump2[2] - slope*(a_values[2] - a_end)) < 1e-7
    assert abs(data[2, 0] - data[0, 0] - E_slope*0.4) < 1e-7
    assert abs(a_end - a_c) < 1e-7 and abs(E_end - E_c) < 1e-7
    assert abs(slope + 4/b) < 1e-6

    # One stationary point for every field above a_c; three on the line below.
    for field in np.linspace(-3, 3, 601):
        roots = stationary(1.02*a_c, c, b, field)
        assert np.sum(np.abs(roots.imag) < 1e-7) == 1
    E_below = coexistence(0.98*a_c, c, b)[0]
    assert np.all(np.abs(stationary(0.98*a_c, c, b, E_below).imag) < 1e-7)

    # Susceptibilities on both sides, along the symmetric line.
    r, step = 0.05, 1e-6
    E_above = E_end + E_slope*r
    chi_above = (equilibrium(a_c + r, c, b, E_above + step)
                 - equilibrium(a_c + r, c, b, E_above - step))/(2*step)
    E_below = coexistence(a_c - r, c, b)[0]
    chi_below = (equilibrium(a_c - r, c, b, E_below + 2*step)
                 - equilibrium(a_c - r, c, b, E_below + step))/step
    assert abs(chi_above*r - 1) < 1e-3
    assert abs(chi_below*2*r - 1) < 1e-3

    # Cube-root response to field, and to a at fixed critical field.
    for h in (-1e-5, 1e-5):
        response = equilibrium(a_c, c, b, E_c + h) - P_c
        assert abs(response/np.cbrt(h/b) - 1) < 1e-5
    for r in (-1e-9, 1e-9):
        response = equilibrium(a_c + r, c, b, E_c) - P_c
        # The next term of the expansion is of relative size p/(3 P_c) < 1e-3.
        assert abs(response/np.cbrt(c*r/(3*b**2)) - 1) < 2e-3

    # First-order transition at zero field.
    a_zero = brentq(lambda x: coexistence(x, c, b)[0], 0.2*a_c, 0.95*a_c)
    minima = np.array(coexistence(a_zero, c, b)[1:])
    assert abs(a_zero - 2*c**2/(9*b)) < 1e-7
    assert np.allclose(minima, np.sort([0, -2*c/(3*b)]), atol=1e-6)

# Worked example: rough round values, SI units inside the program.
T0, curie = 600.0, 1.5e5
b, c = 2.0e9, 3.0e8
a_rate = 1/(epsilon_0*curie)
a_c, E_c, P_c = c**2/(3*b), -c**3/(27*b**2), -c/(3*b)
dT_c = a_c/a_rate
T_c = T0 + dT_c
uC, kV = 100.0, 1e-5       # C/m2 to uC/cm2 and V/m to kV/cm

a_zero = brentq(lambda x: coexistence(x, c, b)[0], 0.2*a_c, 0.95*a_c)
zero_minima = coexistence(a_zero, c, b)[1:]
offset = 5.0
a_low = a_c - offset*a_rate
E_low, P_low, P_high = coexistence(a_low, c, b)
delta_S = -a_rate*(P_high**2 - P_low**2)/2
slope_entropy = -delta_S/(P_high - P_low)
slope_line = (coexistence(a_low + 0.1*a_rate, c, b)[0]
              - coexistence(a_low - 0.1*a_rate, c, b)[0])/0.2
assert abs(slope_line/slope_entropy - 1) < 1e-5
assert abs(slope_line/(a_rate*P_c) - 1) < 1e-5
latent = abs((T_c - offset)*delta_S)

a_up = a_c + offset*a_rate
E_up = E_c + slope_line*offset
chi_up = (equilibrium(a_up, c, b, E_up + 10)
          - equilibrium(a_up, c, b, E_up - 10))/(20*epsilon_0)
assert abs(chi_up*offset/curie - 1) < 1e-3
small_field = 1e5
response = equilibrium(a_c, c, b, E_c + small_field) - P_c
assert abs(response/np.cbrt(small_field/b) - 1) < 1e-5


# Neglected effects: d P^5/5 + g P^6/6 in the energy, and drift of b with T.
# With d alone the energy is unbounded below, so the critical point is only local.
def corrected_critical(b_rate=0.0, d=0.0, g=0.0):
    def conditions(x):
        P, a = x[0]*P_c, x[1]*a_c
        bT = b + b_rate*a/a_rate
        second = a + 2*c*P + 3*bT*P**2 + 4*d*P**3 + 5*g*P**4
        third = 2*c + 6*bT*P + 12*d*P**2 + 20*g*P**3
        return [second/a_c, third/c]
    x, _, status, _ = fsolve(conditions, [1.0, 1.0], full_output=True)
    assert status == 1 and np.max(np.abs(conditions(x))) < 1e-8
    P, a = x[0]*P_c, x[1]*a_c
    bT = b + b_rate*a/a_rate
    assert 6*bT + 24*d*P + 60*g*P**2 > 0
    E = a*P + c*P**2 + bT*P**3 + d*P**4 + g*P**5
    return a/a_rate, E


assert np.allclose(corrected_critical(), (dT_c, E_c), rtol=1e-7)
b_rate, g = 1.0e7, 2.0e10
d = g*c/b
drift = corrected_critical(b_rate=b_rate)
fifth = corrected_critical(d=d)
sixth = corrected_critical(g=g)

thickness, screening = 100e-9, 0.02e-9
depolarizing_shift = screening/(epsilon_0*thickness)/a_rate
built_in, breakdown = 1e6, 1e8

# Gaussian fluctuations in the bulk, not in the thin film, with dipolar stiffness
# and an isotropic background permittivity, at curvature equal to a_c.
kappa, eps_b, cell = 1.0e-10, 7.0, 0.4e-9
B, k_max = 1/(epsilon_0*eps_b), np.pi/cell
nodes, weights = np.polynomial.legendre.leggauss(400)
unit, w = (nodes + 1)/2, weights/2
k_grid = k_max*unit[:, None]
stiffness = a_c + kappa*k_grid**2 + B*unit[None, :]**2
measure = 2*k_max*w[:, None]*w[None, :]*k_grid**2/(4*np.pi**2)
step = 0.02*a_c
second_difference = np.sum(measure*(np.log1p(step/stiffness)
                                    + np.log1p(-step/stiffness)))/step**2
fluctuation = -18*b*(k_B*T_c/2)*second_difference


def angular_integral(k):
    A = a_c + kappa*k**2
    return (1/(A + B) + np.arctan(np.sqrt(B/A))/np.sqrt(A*B))/A


integral = quad(lambda x: k_max**3*x**2*angular_integral(k_max*x)
                / (4*np.pi**2), 0, 1, epsabs=0, epsrel=1e-9)[0]
assert abs(fluctuation/(9*b*k_B*T_c*integral) - 1) < 2e-3

print("INPUTS (rough, round)")
print(f"T0 = {T0:.0f} K; Curie constant = {curie:.2e} K")
print(f"b = {b:.2e} J m^5/C^4")
print(f"c = {c:.2e} J m^3/C^3")
print(f"da/dT = {a_rate:.4e} J m/(C^2 K)")
print("CRITICAL POINT")
print(f"a_c = {a_c:.4e} J m/C^2")
print(f"T_c - T0 = {dT_c:.2f} K; T_c = {T_c:.2f} K")
print(f"E_c = {E_c*kV:.3f} kV/cm = {E_c*kV/1000:.5f} MV/cm")
print(f"P_c = {P_c*uC:.3f} uC/cm2")
print("ZERO-FIELD FIRST-ORDER TRANSITION")
print(f"a = {a_zero:.4e} J m/C^2; T - T0 = {a_zero/a_rate:.2f} K")
print(f"jump in P = {(zero_minima[1]-zero_minima[0])*uC:.3f} uC/cm2")
print(f"COEXISTENCE {offset:.0f} K BELOW T_c")
print(f"field = {E_low*kV:.3f} kV/cm")
print(f"minima = {P_low*uC:.3f} and {P_high*uC:.3f} uC/cm2")
print(f"jump in P = {(P_high-P_low)*uC:.3f} uC/cm2")
print(f"latent heat = {latent*1e-6:.3f} J/cm3")
print(f"slope dE/dT = {slope_line*kV:.4f} kV/(cm K)")
print("RESPONSES")
print(f"relative susceptibility {offset:.0f} K above T_c = {chi_up:.0f}")
print(f"field of that point = {E_up*kV:.3f} kV/cm")
print(f"extra field at a_c = {small_field*kV:.2f} kV/cm")
print(f"change of P = {response*uC:.3f} uC/cm2")
print("NEGLECTED EFFECTS (rough inputs)")
print(f"db/dT = {b_rate:.1e} J m^5/(C^4 K)")
print(f" gives T_c - T0 = {drift[0]:.2f} K, E_c = {drift[1]*kV:.3f} kV/cm")
print(f"fifth-order d = {d:.1e} J m^7/C^5")
print(f" gives T_c - T0 = {fifth[0]:.2f} K, E_c = {fifth[1]*kV:.3f} kV/cm")
print(f"sixth-order g = {g:.1e} J m^9/C^6")
print(f" gives T_c - T0 = {sixth[0]:.2f} K, E_c = {sixth[1]*kV:.3f} kV/cm")
print(f"film = {thickness*1e9:.0f} nm; screening = {screening*1e9:.3f} nm")
print(f" lowers T_c of the uniform state by {depolarizing_shift:.2f} K")
print(f"built-in field = {built_in*kV:.1f} kV/cm")
print(f" applied critical field = {(E_c-built_in)*kV:.2f} kV/cm")
print(f"breakdown field = {breakdown*kV/1000:.1f} MV/cm")
print(f" |E_c|/breakdown = {abs(E_c)/breakdown:.4f}")
print(f"gradient coefficient = {kappa:.1e} J m^3/C^2")
print(f"background permittivity = {eps_b:.1f}; cell = {cell*1e9:.1f} nm")
print(f" bulk fluctuation reduction of b = {100*fluctuation:.1f} percent")
print(f" evaluated at r = a_c, {dT_c:.2f} K from the critical point")
print("success")
```

It prints:

```
INPUTS (rough, round)
T0 = 600 K; Curie constant = 1.50e+05 K
b = 2.00e+09 J m^5/C^4
c = 3.00e+08 J m^3/C^3
da/dT = 7.5294e+05 J m/(C^2 K)
CRITICAL POINT
a_c = 1.5000e+07 J m/C^2
T_c - T0 = 19.92 K; T_c = 619.92 K
E_c = -2.500 kV/cm = -0.00250 MV/cm
P_c = -5.000 uC/cm2
ZERO-FIELD FIRST-ORDER TRANSITION
a = 1.0000e+07 J m/C^2; T - T0 = 13.28 K
jump in P = 10.000 uC/cm2
COEXISTENCE 5 K BELOW T_c
field = -0.618 kV/cm
minima = -9.339 and -0.661 uC/cm2
jump in P = 8.677 uC/cm2
latent heat = 2.009 J/cm3
slope dE/dT = -0.3765 kV/(cm K)
RESPONSES
relative susceptibility 5 K above T_c = 30000
field of that point = -4.382 kV/cm
extra field at a_c = 1.00 kV/cm
change of P = 3.684 uC/cm2
NEGLECTED EFFECTS (rough inputs)
db/dT = 1.0e+07 J m^5/(C^4 K)
 gives T_c - T0 = 18.26 K, E_c = -2.099 kV/cm
fifth-order d = 3.0e+09 J m^7/C^5
 gives T_c - T0 = 22.58 K, E_c = -3.330 kV/cm
sixth-order g = 2.0e+10 J m^9/C^6
 gives T_c - T0 = 19.20 K, E_c = -2.291 kV/cm
film = 100 nm; screening = 0.020 nm
 lowers T_c of the uniform state by 30.00 K
built-in field = 10.0 kV/cm
 applied critical field = -12.50 kV/cm
breakdown field = 1.0 MV/cm
 |E_c|/breakdown = 0.0025
gradient coefficient = 1.0e-10 J m^3/C^2
background permittivity = 7.0; cell = 0.4 nm
 bulk fluctuation reduction of b = 12.9 percent
 evaluated at r = a_c, 19.92 K from the critical point
success
```
